# Electronic entropy of manganocene spin conversion: R ln(3/2) and its corrections: test program

```python
"""
Result under test: the electronic entropy gain from a fourfold 2E2g term to
a sixfold 6A1g term is R ln(6/4) when splittings are small compared with kT.
Spin-orbit coupling, pinned distortion and free Jahn-Teller motion are sized.

Symbols: B, C = Racah parameters; zeta = one-electron spin-orbit constant;
delta = full splitting between the two Kramers doublets of 2E2g;
E_JT = Jahn-Teller stabilization; hw = vibrational quantum.
Energies are in cm^-1, temperatures in K, and entropies in units of R
inside the functions. Model parameters are round or rough assumed values.
"""
import numpy as np
from scipy import sparse, constants
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from sympy.physics.wigner import wigner_3j

R = constants.R
KB = constants.k / (constants.h * constants.c * 100.0)


def entropy(levels, temperature):
    """Canonical entropy/R from an explicit list of states."""
    energy = np.asarray(levels) - np.min(levels)
    weights = np.exp(-energy / (KB * temperature))
    z = weights.sum()
    return np.log(z) + (weights @ energy) / (z * KB * temperature)


def split_entropy(delta, temperature):
    """Entropy/R of two Kramers doublets separated by delta."""
    x = delta / (KB * temperature)
    upper = np.exp(-x) / (1.0 + np.exp(-x))
    return np.log(2.0) + np.log1p(np.exp(-x)) + x * upper


def oscillator_entropy(quantum, temperature):
    x = quantum / (KB * temperature)
    return x / np.expm1(x) - np.log(-np.expm1(-x))


# Fermion operators for ten d spin-orbitals, restricted to five electrons.
identity = sparse.identity(2, format="csr")
parity = sparse.diags([1.0, -1.0], format="csr")
lower = sparse.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
annihilate = []
for p in range(10):
    operator = sparse.identity(1, format="csr")
    for q in range(10):
        factor = parity if q < p else lower if q == p else identity
        operator = sparse.kron(operator, factor, format="csr")
    annihilate.append(operator)
five = np.array([i for i in range(1024) if bin(i).count("1") == 5])


def one_body(matrix):
    total = sparse.csr_matrix((1024, 1024))
    for p, q in np.argwhere(np.abs(matrix) > 1e-14):
        total = total + matrix[p, q] * (annihilate[p].T @ annihilate[q])
    return total[five][:, five].toarray()


m_values = np.arange(-2, 3)
lz = np.diag(m_values).astype(float)
lplus = np.zeros((5, 5))
for i, m in enumerate(m_values[:-1]):
    lplus[i + 1, i] = np.sqrt(6 - m * (m + 1))
sz = np.diag([0.5, -0.5])
splus = np.array([[0.0, 1.0], [0.0, 0.0]])
spin_orbit_one = np.kron(lz, sz) + 0.5 * (
    np.kron(lplus, splus.T) + np.kron(lplus.T, splus))
spin_orbit = one_body(spin_orbit_one)
total_lz = one_body(np.kron(lz, np.eye(2)))
total_sz = one_body(np.kron(np.eye(5), sz))
total_splus = one_body(np.kron(np.eye(5), splus))
spin_squared = (total_splus.T @ total_splus
                + total_sz @ total_sz + total_sz)

racah_b, racah_c = 600.0, 2400.0
slater = {2: 49 * (racah_b + racah_c / 7), 4: 441 * racah_c / 35}
angular = {}
for k in (2, 4):
    zero = float(wigner_3j(2, k, 2, 0, 0, 0))
    for m in range(-2, 3):
        for n in range(-2, 3):
            q = m - n
            value = 0.0
            if abs(q) <= k:
                value = ((-1) ** m * 5 * zero
                         * float(wigner_3j(2, k, 2, -m, q, n)))
            angular[k, m, n] = value

pairs = {(p, q): annihilate[q] @ annihilate[p]
         for p in range(10) for q in range(10) if p != q}
coulomb = sparse.csr_matrix((1024, 1024))
for m1 in range(-2, 3):
    for m2 in range(-2, 3):
        for m3 in range(-2, 3):
            m4 = m1 + m2 - m3
            if abs(m4) > 2:
                continue
            integral = sum(slater[k] * (-1) ** (m1 - m3)
                           * angular[k, m1, m3] * angular[k, m2, m4]
                           for k in (2, 4))
            for s1 in range(2):
                for s2 in range(2):
                    p, q = 2 * (m1 + 2) + s1, 2 * (m2 + 2) + s2
                    r, s = 2 * (m3 + 2) + s1, 2 * (m4 + 2) + s2
                    if p != q and r != s:
                        coulomb = coulomb + 0.5 * integral * (
                            pairs[p, q].T @ pairs[r, s])
coulomb = coulomb[five][:, five].toarray()

# The free-ion spectrum checks the repulsion matrix against known terms.
free = np.linalg.eigvalsh(coulomb)
assert np.ptp(free[:6]) < 1e-6
assert np.ptp(free[6:42]) < 1e-6 and free[42] - free[41] > 1.0
assert abs(free[6] - free[0] - 10 * racah_b - 5 * racah_c) < 1e-5

a1g_energy, e1g_strong, e1g_weak = 3000.0, 28000.0, 10000.0


def ligand_hamiltonian(e1g_energy):
    orbital = np.diag([0.0, e1g_energy, a1g_energy, e1g_energy, 0.0])
    return coulomb + one_body(np.kron(orbital, np.eye(2)))


strong = ligand_hamiltonian(e1g_strong)
weak = ligand_hamiltonian(e1g_weak)
strong_levels, strong_states = np.linalg.eigh(strong)
weak_levels, weak_states = np.linalg.eigh(weak)


def term_average(states, count, operator):
    ground = states[:, :count]
    return np.trace(ground.T @ operator @ ground) / count


strong_s2 = term_average(strong_states, 4, spin_squared)
strong_l2 = term_average(strong_states, 4, total_lz @ total_lz)
weak_s2 = term_average(weak_states, 6, spin_squared)
weak_l2 = term_average(weak_states, 6, total_lz @ total_lz)
assert np.ptp(strong_levels[:4]) < 1e-6
assert np.ptp(weak_levels[:6]) < 1e-6
assert abs(strong_s2 - 0.75) < 1e-7 and abs(strong_l2 - 4) < 1e-7
assert abs(weak_s2 - 8.75) < 1e-7 and abs(weak_l2) < 1e-7
strong_gap = strong_levels[4] - strong_levels[0]
weak_gap = weak_levels[6] - weak_levels[0]

temperature = 300.0
thermal = KB * temperature
ideal = np.log(6 / 4)
direct = entropy(weak_levels, temperature) - entropy(strong_levels, temperature)
assert abs(direct - ideal) < 1e-5

# A small coupling isolates the first-order splitting from term mixing.
zeta = 300.0
small_zeta = 30.0
small_levels = np.linalg.eigvalsh(strong + small_zeta * spin_orbit)
assert abs((small_levels[2] - small_levels[0]) / (2 * small_zeta) - 1) < 0.01
strong_so = np.linalg.eigvalsh(strong + zeta * spin_orbit)
weak_so = np.linalg.eigvalsh(weak + zeta * spin_orbit)
actual_split = strong_so[2] - strong_so[0]
sextet_spread = weak_so[5] - weak_so[0]
assert np.log(6) - entropy(weak_so, temperature) < 0.01
# This tolerance admits second-order mixing with other electronic terms.
assert abs(entropy(strong_so, temperature)
           - split_entropy(2 * zeta, temperature)) < 0.03

# Explicit states test the small-splitting law and the separated limit.
small_split = 0.1 * thermal
explicit = entropy([0, 0, small_split, small_split], temperature)
assert abs((np.log(4) - explicit) / (0.1 ** 2 / 8) - 1) < 0.01
far = 40 * thermal
assert abs(np.log(6) - entropy([0, 0, far, far], temperature)
           - np.log(3)) < 1e-10
limit_split = brentq(
    lambda d: np.log(6) - split_entropy(d, temperature) - 1.1 * ideal,
    0.0, 1000.0)

# A pinned distortion mixes the orbital pair without acting on spin.
pinned = 200.0
sigma_x = np.array([[0.0, 1.0], [1.0, 0.0]])
sigma_z = np.diag([1.0, -1.0])
static_levels = np.linalg.eigvalsh(
    zeta * np.kron(sigma_z, sigma_z)
    + 0.5 * pinned * np.kron(sigma_x, np.eye(2)))
combined = np.hypot(2 * zeta, pinned)
assert np.allclose(static_levels,
                   [-combined / 2] * 2 + [combined / 2] * 2)

# Characters identify the modes that can couple linearly within E2.
rotation = np.arange(5)
symmetric = 0.5 * ((2 * np.cos(4 * np.pi * rotation / 5)) ** 2
                   + 2 * np.cos(8 * np.pi * rotation / 5))
multiplicities = np.array([
    (symmetric.sum() + 5) / 10, (symmetric.sum() - 5) / 10,
    symmetric @ (2 * np.cos(2 * np.pi * rotation / 5)) / 10,
    symmetric @ (2 * np.cos(4 * np.pi * rotation / 5)) / 10])
assert np.allclose(multiplicities, [1, 0, 1, 0])


def vibronic_levels(hw, e_jt, delta, p_max, length):
    """Linear E x e levels in conserved angular-momentum blocks."""
    index = np.arange(length)
    link = np.arange(length - 1)
    coupling = np.sqrt(2 * e_jt / hw)
    result = []
    for p in range(p_max + 1):
        off = np.where(link % 2 == 0,
                       np.sqrt(p + link // 2 + 1),
                       np.sqrt(link // 2 + 1))
        for start in (1, -1):
            diagonal = (hw * (p + index + 1)
                        + start * (-1.0) ** index * delta / 2)
            result.append(eigvalsh_tridiagonal(
                diagonal, coupling * hw * off))
    return np.repeat(np.concatenate(result), 2)


def doublet_excess(hw, e_jt, delta, t, p_max=60, length=80):
    levels = vibronic_levels(hw, e_jt, delta, p_max, length)
    return entropy(levels, t) - 2 * oscillator_entropy(hw, t)


hw, e_jt = 300.0, 100.0
assert abs(doublet_excess(hw, 0.0, 2 * zeta, temperature)
           - split_entropy(2 * zeta, temperature)) < 1e-8
jt_excess = doublet_excess(hw, e_jt, 0.0, temperature)
jt_so_excess = doublet_excess(hw, e_jt, 2 * zeta, temperature)
larger = doublet_excess(hw, e_jt, 2 * zeta, temperature, 75, 100)
assert abs(larger - jt_so_excess) < 1e-8


def classical_log_z(inverse_t, stabilization):
    a = np.sqrt(2 * inverse_t * stabilization)
    integral = quad(lambda r: r * np.exp(-r * r / 2) * np.cosh(a * r),
                    0, 15, epsabs=1e-12, epsrel=1e-12)[0]
    return np.log(2 * integral)


def classical_rise(stabilization):
    """Entropy/R above ln 2; stabilization is given in units of kT."""
    step = 1e-3
    slope = (classical_log_z(1 + step, stabilization)
             - classical_log_z(1 - step, stabilization)) / (2 * step)
    return classical_log_z(1, stabilization) - slope - np.log(2)


# The leading law needs a very small argument; its relative error is 1.6 y.
tiny_jt = 0.005
assert abs(classical_rise(tiny_jt) / (2 * tiny_jt ** 2 / 3) - 1) < 0.03
# At a larger argument the cubic term is needed as well.
weak_jt = 0.02
two_terms = 2 * weak_jt ** 2 / 3 - 16 * weak_jt ** 3 / 15
assert abs(classical_rise(weak_jt) / two_terms - 1) < 0.01
test_hw = thermal / 6
quantum_rise = doublet_excess(
    test_hw, 2 * test_hw, 0.0, temperature, 200, 260) - np.log(4)
assert quantum_rise > 0
# The finite vibrational quantum leaves a small nonclassical correction.
assert abs(quantum_rise / classical_rise(1 / 3) - 1) < 0.05

soft_modes, low_frequency, high_frequency = 8, 350.0, 250.0
vibrational_gain = soft_modes * (
    oscillator_entropy(high_frequency, temperature)
    - oscillator_entropy(low_frequency, temperature))


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Temperature", temperature, "K", 0)
show("Thermal energy kT", thermal, "cm^-1", 1)
show("Gas constant R", R, "J/mol/K", 4)
show("Racah B (assumed)", racah_b, "cm^-1", 0)
show("Racah C (assumed)", racah_c, "cm^-1", 0)
show("a1g energy above e2g (assumed)", a1g_energy, "cm^-1", 0)
show("e1g energy, strong field (assumed)", e1g_strong, "cm^-1", 0)
show("e1g energy, weak field (assumed)", e1g_weak, "cm^-1", 0)
print("Number of d5 states:", len(five), "(count)")
print("Strong-field ground degeneracy:",
      np.sum(strong_levels - strong_levels[0] < 1e-5), "(count)")
print("Weak-field ground degeneracy:",
      np.sum(weak_levels - weak_levels[0] < 1e-5), "(count)")
show("Strong-field mean S squared", strong_s2, "hbar^2", 2)
show("Strong-field mean Lz squared", strong_l2, "hbar^2", 2)
show("Weak-field mean S squared", weak_s2, "hbar^2", 2)
show("Weak-field mean Lz squared", abs(weak_l2), "hbar^2", 2)
show("Next term above doublet", strong_gap, "cm^-1", 0)
show("Next term above sextet", weak_gap, "cm^-1", 0)
show("Doublet entropy, unsplit", R * np.log(4), "J/mol/K")
show("Sextet entropy, unsplit", R * np.log(6), "J/mol/K")
show("Ideal entropy gain", R * ideal, "J/mol/K")
show("Gain from all 252 levels, no spin-orbit", R * direct, "J/mol/K")
show("Equilibrium degeneracy factor", np.exp(ideal), "(ratio)")
show("Ideal free-energy term -T Delta S",
     -temperature * R * ideal / 1000, "kJ/mol")
show("Spin-orbit constant zeta (rough)", zeta, "cm^-1", 0)
show("First-order doublet splitting", 2 * zeta, "cm^-1", 0)
show("Doublet splitting from 252 levels", actual_split, "cm^-1", 1)
show("Doublet splitting / kT", actual_split / thermal, "(ratio)")
show("Sextet splitting from 252 levels", sextet_spread, "cm^-1", 2)
for t in (300.0, 400.0, 600.0):
    gain = entropy(weak_so, t) - entropy(strong_so, t)
    show(f"Gain with spin-orbit at {t:.0f} K", R * gain, "J/mol/K")
show("Gain with one Kramers doublet", R * np.log(3), "J/mol/K")
show("Splitting for 10 percent error", limit_split, "cm^-1", 1)
for d in (50.0, 200.0, 600.0):
    show(f"Gain for splitting {d:.0f} cm^-1",
         R * (np.log(6) - split_entropy(d, temperature)), "J/mol/K")
show("Pinned distortion splitting (assumed)", pinned, "cm^-1", 0)
show("Combined pinned and spin-orbit splitting", combined, "cm^-1", 1)
show("Gain with pinned distortion and spin-orbit",
     R * (np.log(6) - entropy(static_levels, temperature)), "J/mol/K")
show("Jahn-Teller mode quantum (assumed)", hw, "cm^-1", 0)
show("Jahn-Teller stabilization (assumed)", e_jt, "cm^-1", 0)
show("Gain with free Jahn-Teller motion only",
     R * (np.log(6) - jt_excess), "J/mol/K")
show("Gain with free Jahn-Teller and spin-orbit",
     R * (np.log(6) - jt_so_excess), "J/mol/K")
print("Softening skeletal modes (assumed):", soft_modes, "(count)")
show("Low-spin skeletal quantum (assumed)", low_frequency, "cm^-1", 0)
show("High-spin skeletal quantum (assumed)", high_frequency, "cm^-1", 0)
show("Illustrative vibrational entropy gain", R * vibrational_gain, "J/mol/K")
show("Vibrational / ideal electronic gain", vibrational_gain / ideal, "(ratio)")
print("all tests passed")
```

It prints:

```
Temperature: 300 K
Thermal energy kT: 208.5 cm^-1
Gas constant R: 8.3145 J/mol/K
Racah B (assumed): 600 cm^-1
Racah C (assumed): 2400 cm^-1
a1g energy above e2g (assumed): 3000 cm^-1
e1g energy, strong field (assumed): 28000 cm^-1
e1g energy, weak field (assumed): 10000 cm^-1
Number of d5 states: 252 (count)
Strong-field ground degeneracy: 4 (count)
Weak-field ground degeneracy: 6 (count)
Strong-field mean S squared: 0.75 hbar^2
Strong-field mean Lz squared: 4.00 hbar^2
Weak-field mean S squared: 8.75 hbar^2
Weak-field mean Lz squared: 0.00 hbar^2
Next term above doublet: 8098 cm^-1
Next term above sextet: 11255 cm^-1
Doublet entropy, unsplit: 11.526 J/mol/K
Sextet entropy, unsplit: 14.898 J/mol/K
Ideal entropy gain: 3.371 J/mol/K
Gain from all 252 levels, no spin-orbit: 3.371 J/mol/K
Equilibrium degeneracy factor: 1.500 (ratio)
Ideal free-energy term -T Delta S: -1.011 kJ/mol
Spin-orbit constant zeta (rough): 300 cm^-1
First-order doublet splitting: 600 cm^-1
Doublet splitting from 252 levels: 600.7 cm^-1
Doublet splitting / kT: 2.881 (ratio)
Sextet splitting from 252 levels: 3.11 cm^-1
Gain with spin-orbit at 300 K: 7.409 J/mol/K
Gain with spin-orbit at 400 K: 6.371 J/mol/K
Gain with spin-orbit at 600 K: 5.074 J/mol/K
Gain with one Kramers doublet: 9.134 J/mol/K
Splitting for 10 percent error: 121.2 cm^-1
Gain for splitting 50 cm^-1: 3.431 J/mol/K
Gain for splitting 200 cm^-1: 4.228 J/mol/K
Gain for splitting 600 cm^-1: 7.405 J/mol/K
Pinned distortion splitting (assumed): 200 cm^-1
Combined pinned and spin-orbit splitting: 632.5 cm^-1
Gain with pinned distortion and spin-orbit: 7.584 J/mol/K
Jahn-Teller mode quantum (assumed): 300 cm^-1
Jahn-Teller stabilization (assumed): 100 cm^-1
Gain with free Jahn-Teller motion only: 2.802 J/mol/K
Gain with free Jahn-Teller and spin-orbit: 4.852 J/mol/K
Softening skeletal modes (assumed): 8 (count)
Low-spin skeletal quantum (assumed): 350 cm^-1
High-spin skeletal quantum (assumed): 250 cm^-1
Illustrative vibrational entropy gain: 18.930 J/mol/K
Vibrational / ideal electronic gain: 5.615 (ratio)
all tests passed
```
